# Cylindrical expansion of the Coulomb kernel

## 1. Premises and conventions

Points $\mathbf r$ and $\mathbf r'$ have cylindrical coordinates $(\rho,\phi,z)$ and $(\rho',\phi',z')$. Write

$$\psi=\phi-\phi',\qquad \zeta=z-z',\qquad \rho_<=\min(\rho,\rho'),\qquad \rho_>=\max(\rho,\rho').$$

The transverse distance $R$ and the Coulomb kernel $G$ are

$$R=\sqrt{\rho^2+\rho'^2-2\rho\rho'\cos\psi},\qquad G=\frac1{|\mathbf r-\mathbf r'|}=\frac1{\sqrt{R^2+\zeta^2}}.$$

The expansion is derived for $\rho\ne\rho'$, so that $R\ge\rho_>-\rho_<>0$. The axial Fourier transform and its inverse are

$$\tilde f(k)=\int_{-\infty}^{\infty}e^{-ik\zeta}f(\zeta)\,d\zeta,\qquad f(\zeta)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{ik\zeta}\tilde f(k)\,dk .$$

For even $f$ the inverse is $\frac1\pi\int_0^\infty\cos(k\zeta)\tilde f(k)\,dk$, so it suffices to take $k>0$. Sums over $m$ without stated limits run over all integers. A prime on a function denotes its derivative with respect to its argument.

The modified Bessel equation of integer order $m$ is

$$x^2u''+xu'-(x^2+m^2)\,u=0,\qquad x>0. \tag{1}$$

For $m\ge0$ its standard solutions are taken as defined by

$$I_m(x)=\sum_{j=0}^{\infty}\frac{(x/2)^{2j+m}}{j!\,(j+m)!},\qquad K_m(x)=\int_0^\infty e^{-x\cosh t}\cosh(mt)\,dt, \tag{2}$$

with $I_{-m}=I_m$ and $K_{-m}=K_m$. By (2), both are positive, $I_m$ increases without bound as $x\to\infty$, and $K_m$ decreases to zero exponentially.

## 2. Properties of $I_m$ and $K_m$

### A second integral for $K_m$

Write (2) as $K_m=\frac12\int_{-\infty}^{\infty}e^{-x\cosh t+mt}\,dt$ and substitute $v=(x/2)e^t$. Then $x\cosh t=v+x^2/4v$ and $dt=dv/v$, so

$$K_m(x)=\frac12\left(\frac2x\right)^m\int_0^\infty v^{m-1}e^{-v-x^2/4v}\,dv. \tag{3}$$

The integral in (3) decreases with $x$. Hence $x^mK_m(x)$ decreases, and

$$\frac{K_m(sx)}{K_m(x)}\le s^{-m}\qquad(s\ge1,\ m\ge0). \tag{4}$$

Differentiating the prefactor and the integral of (3) gives

$$xK_m'=-mK_m-xK_{m-1}. \tag{5}$$

### Small argument

As $x\to0$ the first term of the series in (2) leads. For $m\ge1$ the integral in (3) tends to $(m-1)!$. Thus

$$I_m\simeq\frac{(x/2)^m}{m!}\quad(m\ge0),\qquad K_m\simeq\frac{(m-1)!}{2}\left(\frac2x\right)^m\quad(m\ge1). \tag{6}$$

For $m=0$ make the same substitution on the half line $t>0$:

$$K_0(x)=\int_{x/2}^\infty e^{-v-x^2/4v}\,\frac{dv}{v}.$$

Since $0\le1-e^{-y}\le y$ for $y\ge0$, dropping $x^2/4v$ from the exponent changes this integral by at most $\int_{x/2}^\infty x^2\,dv/4v^2=x/2$. Integrate what remains by parts:

$$\int_{x/2}^\infty e^{-v}\frac{dv}{v}=-e^{-x/2}\ln\frac x2+\int_{x/2}^\infty e^{-v}\ln v\,dv .$$

The last integral tends to $-\gamma$, where $\gamma=-\int_0^\infty e^{-v}\ln v\,dv$ is Euler's constant. Therefore

$$K_0(x)=-\ln\frac x2-\gamma+o(1)\qquad(x\to0). \tag{7}$$

By (6) and (7), every $I_m$ is bounded at the origin and every $K_m$ is unbounded there.

### The Wronskian

Define $W=I_mK_m'-I_m'K_m$. Equation (1) reads $(xu')'=(x+m^2/x)\,u$. Multiply the equation for $K_m$ by $I_m$, multiply the equation for $I_m$ by $K_m$, and subtract. The right sides cancel, leaving $(xW)'=0$. The constant $xW$ can therefore be evaluated as $x\to0$.

- For $m\ge1$, (6) gives $I_mK_m\to1/2m$. The series gives $xI_m'/I_m\to m$, and (5) to (7) give $xK_m'/K_m\to-m$. So $xW\to(-m-m)/2m=-1$.
- For $m=0$, (5) and (6) give $xK_0'=-xK_1\to-1$. Also $I_0\to1$, and $xI_0'K_0=O(x^2\ln x)\to0$. Again $xW\to-1$.

For every integer $m$, then,

$$I_m(x)K_m'(x)-I_m'(x)K_m(x)=-\frac1x. \tag{8}$$

Since $W\ne0$, the pair $I_m,K_m$ spans the solutions of (1).

## 3. The axial transform

Set $m=0$ and $x=kR$ in (3), multiply by $\cos k\zeta$ and integrate over $k$. The double integral converges absolutely, so Fubini's theorem lets the $k$ integral be done first. It is Gaussian:

$$\int_0^\infty\cos(k\zeta)\,e^{-k^2R^2/4v}\,dk=\frac{\sqrt{\pi v}}{R}\,e^{-v\zeta^2/R^2}.$$

The remaining integral follows from $\int_0^\infty v^{-1/2}e^{-cv}\,dv=\sqrt{\pi/c}$ with $c=1+\zeta^2/R^2$:

$$\int_0^\infty\cos(k\zeta)K_0(kR)\,dk=\frac{\sqrt\pi}{2R}\int_0^\infty v^{-1/2}e^{-v(1+\zeta^2/R^2)}\,dv=\frac{\pi}{2\sqrt{R^2+\zeta^2}} .$$

Hence

$$G=\frac2\pi\int_0^\infty\cos(k\zeta)\,K_0(kR)\,dk. \tag{9}$$

Comparison with the inversion formula of Section 1 identifies the axial transform, and (7) gives its form at small $k$:

$$\tilde G(k)=2K_0(kR)\simeq-2\left[\ln\frac{kR}{2}+\gamma\right]\qquad(kR\ll1). \tag{10}$$

The transform diverges at $k=0$ because $G$ falls as $1/|\zeta|$ along the axis and is not integrable there.

## 4. The radial problem

Fix $k>0$ and $\rho'>0$, and regard $\tilde G=2K_0(kR)$ as a function of the transverse position $(\rho,\phi)$.

**Transverse equation.** For $R>0$, equation (1) with $m=0$ states that $(\nabla_\perp^2-k^2)\tilde G=0$. The flux of $\nabla_\perp\tilde G$ out of a small circle of radius $R$ about the source is

$$2\pi R\,\frac{d\tilde G}{dR}=4\pi\,kR\,K_0'(kR)\to-4\pi\qquad(R\to0).$$

The integral of $k^2\tilde G$ over the enclosed disc tends to zero, since a logarithm is integrable. With the area element $\rho\,d\rho\,d\phi$ it follows that

$$\left[\frac1\rho\frac{\partial}{\partial\rho}\rho\frac{\partial}{\partial\rho}+\frac1{\rho^2}\frac{\partial^2}{\partial\psi^2}-k^2\right]\tilde G=-\frac{4\pi}{\rho}\,\delta(\rho-\rho')\,\delta(\psi). \tag{11}$$

**Angular modes.** Expand in a Fourier series:

$$\tilde G=\sum_m g_m(\rho)\,e^{im\psi},\qquad g_m=\frac1{2\pi}\int_{-\pi}^{\pi}\tilde G\,e^{-im\psi}\,d\psi .$$

Project (11) on the mode $m$. Two integrations by parts turn $\partial^2/\partial\psi^2$ into $-m^2$, and $\delta(\psi)$ has the coefficient $1/2\pi$. After multiplication by $\rho$,

$$\frac{d}{d\rho}\left(\rho\frac{dg_m}{d\rho}\right)-\left(k^2\rho+\frac{m^2}{\rho}\right)g_m=-2\,\delta(\rho-\rho'). \tag{12}$$

**Boundary conditions.** On either side of $\rho'$, (12) is (1) with $x=k\rho$. As $\rho\to0$, $\tilde G$ tends to the finite value $2K_0(k\rho')$, so $g_m$ is bounded; this excludes $K_m$ from the inner region. As $\rho\to\infty$, $\tilde G$ tends to zero uniformly in $\psi$; this excludes $I_m$ from the outer region.

**Continuity.** A jump of $g_m$ at $\rho'$ would put a derivative of the delta function on the left of (12), and the right side contains none. So $g_m$ is continuous, and the inner and outer solutions share one constant $C_m$:

$$g_m=C_m\,I_m(k\rho_<)\,K_m(k\rho_>).$$

**Jump of the slope.** Integrate (12) over a shrinking interval about $\rho'$. The undifferentiated term is bounded and drops out, leaving

$$\rho'\left[\frac{dg_m}{d\rho}\right]_{\rho'-0}^{\rho'+0}=-2 .$$

Outside, the derivative acts on $K_m$; inside, it acts on $I_m$. With $x'=k\rho'$ the left side is

$$C_m\,x'\left[I_m(x')K_m'(x')-I_m'(x')K_m(x')\right]=-C_m$$

by the Wronskian (8). Thus $C_m=2$ for every $m$, $k$ and $\rho'$.

**Addition theorem.** For $\rho\ne\rho'$, $\tilde G$ is a smooth periodic function of $\psi$, so its Fourier series converges to it at every angle. Dividing by 2,

$$K_0(kR)=\sum_m e^{im\psi}\,I_m(k\rho_<)\,K_m(k\rho_>). \tag{13}$$

## 5. The expansion

Insert (13) in (9). To exchange the sum and the integral, note that every product $I_mK_m$ is positive. The sum of the absolute values of the terms of (13) is therefore its value at $\psi=0$, where $R=\rho_>-\rho_<$. By (9) at $\zeta=0$,

$$\frac2\pi\int_0^\infty\sum_m I_m(k\rho_<)K_m(k\rho_>)\,dk=\frac2\pi\int_0^\infty K_0\big(k(\rho_>-\rho_<)\big)\,dk=\frac1{\rho_>-\rho_<}. \tag{14}$$

This is finite, so Fubini's theorem applies:

$$\boxed{\;\frac1{|\mathbf r-\mathbf r'|}=\frac2\pi\sum_{m=-\infty}^{\infty}e^{im(\phi-\phi')}\int_0^\infty\cos\big(k(z-z')\big)\,I_m(k\rho_<)\,K_m(k\rho_>)\,dk\;} \tag{15}$$

For $\rho\ne\rho'$ the convergence is absolute, and uniform in $\psi$ and $\zeta$. If one point lies on the axis, then $I_m(0)=\delta_{m0}$ and $R=\rho_>$, and (15) reduces to (9); so this case is included.

### The limit $k\to0$

Let $k\to0$ in (13). By (7), the left side and the term $m=0$ contain the same constant $-\ln(k/2)-\gamma$, which cancels. By (6), each product with $m\ne0$ tends to $(\rho_</\rho_>)^{|m|}/2|m|$. Since $R$ stays between two positive bounds, the subtracted left side converges uniformly in $\psi$, and its Fourier coefficients converge with it. Pairing $m$ with $-m$ gives the expansion of the two-dimensional kernel:

$$\ln\frac1R=\ln\frac1{\rho_>}+\sum_{m=1}^\infty\frac1m\left(\frac{\rho_<}{\rho_>}\right)^m\cos m\psi . \tag{16}$$

### The integral of a single mode

Put $\zeta=0$, $\rho_>=s\rho_<$ with $s>1$, and $x=k\rho_<$ in (15):

$$\frac1{\sqrt{1+s^2-2s\cos\psi}}=\frac2\pi\sum_m e^{im\psi}\int_0^\infty I_m(x)K_m(sx)\,dx .$$

The left side factorises as $s^{-1}(1-e^{i\psi}/s)^{-1/2}(1-e^{-i\psi}/s)^{-1/2}$. Expand each factor by the binomial series

$$(1-y)^{-1/2}=\sum_{j=0}^\infty\beta_j\,y^j,\qquad \beta_j=4^{-j}\binom{2j}{j}\le1 ,$$

and compare coefficients of $e^{im\psi}$. For $m\ge0$,

$$\int_0^\infty I_m(x)K_m(sx)\,dx=\frac\pi2\sum_{j=0}^\infty\beta_j\beta_{j+m}\,s^{-2j-m-1}\le\frac{\pi\,s^{-m}}{2\sqrt{s^2-1}} . \tag{17}$$

The inequality follows on replacing $\beta_{j+m}$ by 1 and summing the binomial series with $y=s^{-2}$.

## 6. A charge outside a conducting cylinder

**Model.** An infinite, grounded, perfectly conducting cylinder fills $\rho\le a$, with vacuum outside. A classical point charge $q$ is at $\rho'>a$. The surface charge is taken to follow the point charge instantaneously, so electrostatics applies at each position. Units are SI, and the potential vanishes at infinity.

### Induced potential

Write the potential as

$$\Phi=\frac{q}{4\pi\varepsilon_0}\,(G+H).$$

The induced part $H$ must be harmonic for $\rho>a$, vanish at infinity, and equal $-G$ on $\rho=a$. On that surface $\rho_<=a$ and $\rho_>=\rho'$, so each mode of (15) has the amplitude $I_m(ka)K_m(k\rho')$.

By (1), $K_m(k\rho)\,e^{im\psi}\cos k\zeta$ is harmonic, and it decays with $\rho$. Continue each surface mode outward with the factor $K_m(k\rho)/K_m(ka)$ and reverse its sign:

$$H(\mathbf r,\mathbf r')=-\frac2\pi\sum_m e^{im\psi}\int_0^\infty\cos(k\zeta)\,\frac{I_m(ka)}{K_m(ka)}\,K_m(k\rho)\,K_m(k\rho')\,dk. \tag{18}$$

The continuation factor is at most 1, so by (14) the expression converges uniformly for $\rho\ge a$. It is therefore harmonic outside the cylinder and takes the required surface values. It vanishes as $\rho\to\infty$ by dominated convergence, and as $|\zeta|\to\infty$ by the Riemann–Lebesgue lemma. The maximum principle makes this solution unique.

### Induced charge

The surface charge density is $-\varepsilon_0\,\partial\Phi/\partial\rho$ at $\rho=a$. Integration around the circumference selects $m=0$. For $a\le\rho<\rho'$ the $\rho$ dependence of that mode of $G+H$ is the bracket below, whose slope follows from (8):

$$\frac{\partial}{\partial\rho}\left[I_0(k\rho)-\frac{I_0(ka)}{K_0(ka)}K_0(k\rho)\right]_{\rho=a}=\frac1{a\,K_0(ka)} .$$

The induced charge per unit length and its transform are then

$$\lambda(\zeta)=-\frac q\pi\int_0^\infty\cos(k\zeta)\,\frac{K_0(k\rho')}{K_0(ka)}\,dk,\qquad \tilde\lambda(k)=-q\,\frac{K_0(k\rho')}{K_0(ka)} .$$

By the maximum principle $G+H\ge0$ outside the cylinder, so $\lambda$ has one sign and its integral is the limit of $\tilde\lambda$ as $k\to0$. By (7) the ratio of the two logarithms tends to 1. The total induced charge is $-q$ at every distance $\rho'$.

### Image energy

The force on the charge comes from the induced potential, differentiated with the source held fixed:

$$\mathbf F=-\frac{q^2}{4\pi\varepsilon_0}\,\nabla_{\mathbf r}H(\mathbf r,\mathbf r')\Big|_{\mathbf r'=\mathbf r}.$$

Expression (18) is symmetric in its two points, so this gradient is half the gradient of $H(\mathbf r,\mathbf r)$. Hence $\mathbf F=-\nabla U$, with the image potential energy

$$U=\frac12\,\frac{q^2}{4\pi\varepsilon_0}\,H(\mathbf r,\mathbf r).$$

Let $d=\rho-a$ be the distance from the surface and $s=\rho/a=1+d/a$. Set $\psi=\zeta=0$, $\rho'=\rho$ and $x=ka$ in (18):

$$U=-\frac{q^2}{4\pi\varepsilon_0}\,\frac{S(s)}{\pi a},\qquad S=J_0+2\sum_{m=1}^\infty J_m,\qquad J_m=\int_0^\infty\frac{I_m(x)}{K_m(x)}\,K_m(sx)^2\,dx. \tag{19}$$

Each $J_m$ is positive and decreases with $s$. So $U$ is negative, and the force points toward the axis for either sign of $q$.

### Truncation bound

Write the integrand of $J_m$ as $I_m(x)K_m(sx)$ times $K_m(sx)/K_m(x)$. Bound the second factor by (4) and the integral of the first by (17):

$$J_m\le B_m=\frac{\pi\,s^{-2m}}{2\sqrt{s^2-1}} . \tag{20}$$

Let $S_M$ be the sum in (19) cut off after $m=M$. The geometric series of the omitted $B_m$ gives

$$0<S-S_M\le\frac{\pi\,s^{-2M}}{(s^2-1)^{3/2}} . \tag{21}$$

By (20), $S\to0$ as $s\to\infty$, so the zero of $U$ lies at infinite distance.

### Limit of a plane surface

Let $\eta=d/a\to0$ and put $p=\sqrt{m^2+x^2}$. For a solution $u$ of (1), the logarithmic derivative $w=xu'/u$ obeys

$$xw'+w^2=p^2 .$$

Since $x\,dp/dx=x^2/p\le p$, the first term is of lower order than $p^2$ when $w\simeq\pm p$ and $p\gg1$. To leading order, then, $w=p$ for the growing solution $I_m$ and $w=-p$ for the decaying solution $K_m$. Inserting these in (8), and integrating $w/x$ from $x$ to $sx$, gives

$$I_m(x)K_m(x)\simeq\frac1{2p},\qquad\frac{K_m(sx)}{K_m(x)}\simeq e^{-\eta p}.$$

The integrand of $J_m$ becomes $e^{-2\eta p}/2p$. Its weight lies at $p$ of order $1/\eta$, so to leading order the sum over $m$ is an integral. In polar coordinates on the half plane $x>0$ of the variables $(m,x)$,

$$S\simeq\int_0^\infty\frac{e^{-2\eta p}}{2p}\,\pi p\,dp=\frac{\pi}{4\eta},\qquad U\simeq U_{\rm plane}=-\frac{q^2}{16\pi\varepsilon_0\,d}. \tag{22}$$

At any distance, (19) and the definition of $U_{\rm plane}$ give $U/U_{\rm plane}=4\eta S/\pi$.

## 7. Illustration: an electron passing a metal cylinder

Represent a metal wire by the grounded perfect conductor of Section 6, with an assumed radius $a$ = 5 nm. The numbers below belong to this model. An electron arrives from far away with kinetic energy $E$ = 1 eV, moving in a plane normal to the axis. Its closest approach to the surface is $d$ = 5 nm, where $s$ = 2.

Quadrature of (19) gives the mode integrals, listed with their bounds (20).

| $m$ | $J_m$ | $B_m$ |
|---|---|---|
| 0 | 0.496 | 0.907 |
| 1 | 0.0711 | 0.227 |
| 2 | 0.0139 | 0.0567 |
| 3 | 0.00295 | 0.0142 |
| 4 | 6.54 × 10⁻⁴ | 0.00354 |
| 5 | 1.48 × 10⁻⁴ | 8.86 × 10⁻⁴ |
| 6 | 3.42 × 10⁻⁵ | 2.21 × 10⁻⁴ |
| 7 | 7.97 × 10⁻⁶ | 5.54 × 10⁻⁵ |

The partial sum is $S_7$ = 0.6735, and by (21) the omitted modes add at most 3.7 × 10⁻⁵. The axially symmetric mode, which carries the whole net induced charge, supplies 74 % of the sum.

For the electron, $q^2/4\pi\varepsilon_0a$ = 288 meV. Equation (19) then gives the image energy at closest approach,

$U$ = −61.7 meV.

A conducting plane at the same distance gives $U_{\rm plane}$ = −72.0 meV by (22). The image energy of the cylinder is smaller in magnitude, with $U/U_{\rm plane}$ = 0.857.

Since $U$ depends on $\rho$ alone, the energy and the angular momentum about the axis are conserved. At the turning point $\rho_0=a+d$ the velocity is tangential and the kinetic energy is $E-U$. For nonrelativistic motion with impact parameter $b$, measured from the axis, conservation of angular momentum requires $b\sqrt E=\rho_0\sqrt{E-U}$, so

$$b=\rho_0\sqrt{1-U/E}.$$

With $\rho_0$ = 10.00 nm this gives $b$ = 10.30 nm. The image force brings the electron 0.30 nm closer to the wire than its undeflected path would pass.